# Acoustic deformation-potential scattering from the inverse Christoffel matrix: a program that tests the result

```python
# Result under test: in equipartition the deformation-potential scattering
# strength summed over the three acoustic modes is
#     S(n) = sum_modes (d.e)^2/(rho c^2) = d . inverse(Gamma) . d
# n: unit phonon wavevector; e, c: polarisation and speed; rho: density;
# Xi: deformation-potential tensor; d = n.Xi; C: elastic tensor;
# Gamma_ik = C_ijkl n_j n_l (Christoffel matrix).
# Mean rate out of the states of energy E: (2 pi/hbar) kT g(E) <S>, with <S>
# the average of S over the energy surface and g = density of states of one
# valley and one spin. Valley axis is z; k = sqrt(mass)*w*sqrt(2E)/hbar, |w|=1.
import numpy as np
from scipy import constants as sc
from scipy.linalg import sqrtm

hbar, kB, eV, m0 = sc.hbar, sc.k, sc.e, sc.m_e
rng = np.random.default_rng(7)
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])


def full_tensor(C6):
    return C6[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]


def christoffel(C6, n):
    return np.einsum('ijkl,...j,...l->...ik', full_tensor(C6), n, n)


def strength(C6, Xi, n):
    """Mode-free strength: one linear solve per direction."""
    d = n @ Xi
    x = np.linalg.solve(christoffel(C6, n), d[..., None])[..., 0]
    return np.sum(d * x, axis=-1)


def modes_from_energy(C6, Xi, n):
    """Stiffnesses rho c^2, vectors and couplings from explicit strains."""
    B = np.array([[n[0], 0, 0], [0, n[1], 0], [0, 0, n[2]],
                  [0, n[2], n[1]], [n[2], 0, n[0]], [n[1], n[0], 0]])
    stiff, vec = np.linalg.eigh(B.T @ C6 @ B)
    coupling = []
    for e in vec.T:
        strain = 0.5 * (np.outer(n, e) + np.outer(e, n))
        coupling.append(np.sum(Xi * strain))
    return stiff, vec, np.array(coupling)


def cubic(C11, C12, C44):
    C6 = np.diag([C11, C11, C11, C44, C44, C44]).astype(float)
    for i in range(3):
        for j in range(3):
            if i != j:
                C6[i, j] = C12
    return C6


def cubic_closed_form(C11, C12, C44, d, n):
    D = C44 + (C11 - C12 - 2 * C44) * n**2
    b = C12 + C44
    return np.sum(d*d/D) - b*np.sum(d*n/D)**2 / (1 + b*np.sum(n*n/D))


def random_unit():
    v = rng.normal(size=3)
    return v / np.linalg.norm(v)


# ---- general triclinic crystals, hbar = kB = 1 ----
def phi(x):
    return np.exp(0.7 * x - 0.3 * x**2)


phi0, phi1, phi2 = 1.0, 0.7, 0.7**2 - 0.6     # value and derivatives at 0
T1, rho1 = 1.0, 1.3
for trial in range(6):
    A = rng.normal(size=(6, 6))
    C6r = A @ A.T + 2 * np.eye(6)
    Xr = rng.normal(size=(3, 3))
    Xr = Xr + Xr.T
    n = random_unit()
    d = n @ Xr
    G = christoffel(C6r, n)
    S = strength(C6r, Xr, n)
    stiff, vec, coup = modes_from_energy(C6r, Xr, n)
    err_sum, err_emit = [], []
    for q in (0.04, 0.02):
        om = q * np.sqrt(stiff / rho1)
        N = 1 / np.expm1(om / T1)
        amp = q**2 * coup**2 / (2 * rho1 * om)
        total = np.sum(amp * (N * phi(om) + (N + 1) * phi(-om)))
        corr = q**2 * (d @ d) / rho1 * (phi0/(12*T1**2) + phi2/2
                                        - phi1/(2*T1))
        err_sum.append(total - T1 * (S * phi0 + corr))
        emit = np.sum(amp * (N + 1))
        root = np.linalg.inv(np.real(sqrtm(G)))
        err_emit.append(emit - T1*S/2 - q*(d @ root @ d)/(4*np.sqrt(rho1)))
        plain = np.sum(amp * (2 * N + 1))
        assert abs(plain / (T1 * S) - 1) < 0.02
    assert 14.5 < err_sum[0] / err_sum[1] < 17.5      # remainder of order q^4
    assert 3.9 < err_emit[0] / err_emit[1] < 4.1      # remainder of order q^2
    for _ in range(200):                             # variational bound
        a = random_unit()
        assert (d @ a)**2 / (a @ G @ a) <= S * (1 + 1e-10)
    a = np.linalg.solve(G, d)
    assert abs((d @ a)**2 / (a @ G @ a) / S - 1) < 1e-10

# ---- silicon-like example: rough typical values ----
C11, C12, C44 = 166e9, 64e9, 80e9
rho, Xd, Xu = 2330.0, 1.0 * eV, 9.0 * eV
ml, mt = 0.92 * m0, 0.19 * m0
T = 300.0
kT = kB * T
E = 1.5 * kT
body, density = 30e-9, 1e23
C6 = cubic(C11, C12, C44)
Xi = np.diag([Xd, Xd, Xd + Xu])
root_mass = np.sqrt(np.array([mt, mt, ml]))
md = (ml * mt * mt)**(1 / 3)
unitS = eV * 1e-27

for _ in range(20):                                  # cubic closed form
    n = random_unit()
    st, ve, co = modes_from_energy(C6, Xi, n)
    assert abs(cubic_closed_form(C11, C12, C44, n @ Xi, n)
               / np.sum(co**2 / st) - 1) < 1e-9
    Ciso = cubic(C12 + 2 * C44, C12, C44)            # isotropic limit
    cz2 = n[2]**2
    iso = ((Xd + Xu*cz2)**2/(C12 + 2*C44) + Xu**2*cz2*(1 - cz2)/C44)
    assert abs(iso / strength(Ciso, Xi, n) - 1) < 1e-9


def dos(energy):
    return md**1.5 * np.sqrt(2 * np.maximum(energy, 0)) / (2*np.pi**2*hbar**3)


def sphere_about(w0, nt, nf):
    """Quadrature on the unit sphere with its pole at w0; weights sum to 1."""
    x, wx = np.polynomial.legendre.leggauss(nt)
    th = 0.5 * np.pi * (x + 1)
    f = 2 * np.pi * (np.arange(nf) + 0.37) / nf
    helper = np.eye(3)[np.argmin(np.abs(w0))]
    u = np.cross(w0, helper)
    u /= np.linalg.norm(u)
    v = np.cross(w0, u)
    th, f = np.meshgrid(th, f, indexing='ij')
    pts = (np.cos(th)[..., None] * w0 + (np.sin(th)*np.cos(f))[..., None] * u
           + (np.sin(th)*np.sin(f))[..., None] * v).reshape(-1, 3)
    wt = (np.pi/4 * wx[:, None] * np.sin(th) / nf).ravel()
    return pts, wt


def unit_rows(v):
    return v / np.linalg.norm(v, axis=-1, keepdims=True)


zhat, xhat = np.array([0., 0., 1.]), np.array([1., 0., 0.])


def direction_average(nt, nf):
    s, wt = sphere_about(zhat, nt, nf)
    n = unit_rows(s * root_mass)
    return n, wt, wt @ strength(C6, Xi, n)


# S has complex poles near the real angles, so the mesh must be fairly fine
n_grid, w_grid, S_avg = direction_average(96, 96)
S_coarse = direction_average(48, 48)[2]
mesh_shift = abs(S_avg / S_coarse - 1)
assert mesh_shift < 1e-5


def state_average(w0, nt=24, nf=32):
    w, wt = sphere_about(w0, nt, nf)
    return wt @ strength(C6, Xi, unit_rows((w - w0) * root_mass))


# energy-surface average as an explicit double integral
w_init, wt_init = sphere_about(zhat, 20, 16)
double = sum(a * state_average(w) for w, a in zip(w_init, wt_init))
assert abs(double / S_avg - 1) < 5e-4

# quadratic dependence on the two deformation potentials
G_grid = christoffel(C6, n_grid)
zvec = n_grid[:, 2:3] * zhat
inv_n = np.linalg.solve(G_grid, n_grid[..., None])[..., 0]
inv_z = np.linalg.solve(G_grid, zvec[..., None])[..., 0]
cA = w_grid @ np.sum(n_grid * inv_n, axis=1)
cB = w_grid @ np.sum(zvec * inv_n, axis=1)
cC = w_grid @ np.sum(zvec * inv_z, axis=1)
assert abs((cA*Xd**2 + 2*cB*Xd*Xu + cC*Xu**2) / S_avg - 1) < 1e-10
d_grid = n_grid @ Xi
long_only = w_grid @ (np.sum(d_grid * n_grid, axis=1)**2
                      / np.einsum('pi,pij,pj->p', n_grid, G_grid, n_grid))
assert long_only < S_avg


def elastic_rate(temp, energy, w0):
    return 2*np.pi/hbar * kB*temp * dos(energy) * state_average(w0)


def inelastic_rate(temp, energy, w0, dens, nt=24, nf=32):
    """Golden rule with Bose occupations and exact energy conservation."""
    w, wt = sphere_about(w0, nt, nf)
    kscale = np.sqrt(2 * energy) / hbar
    k0 = root_mass * w0 * kscale

    def wavevector(r):
        return root_mass * w * kscale * r[:, None] - k0

    def quantum(r, m):
        g = christoffel(C6, wavevector(r))
        return hbar * np.sqrt(np.linalg.eigvalsh(g)[:, m] / dens)

    rate = 0.0
    for sign in (1, -1):                             # absorption, emission
        for m in range(3):
            r = np.ones(len(w))
            for _ in range(25):
                r = np.sqrt(np.maximum(1 + sign*quantum(r, m)/energy, 1e-8))
            hw = quantum(r, m)
            assert np.max(np.abs(r**2 - 1 - sign*hw/energy)) < 1e-7
            h = 1e-5
            slope = (quantum(r + h, m) - quantum(r - h, m)) / (2 * h)
            jac = 2 * energy * r - sign * slope
            q = wavevector(r)
            e = np.linalg.eigh(christoffel(C6, q))[1][:, :, m]
            coup2 = np.sum((q @ Xi) * e, axis=1)**2
            occ = 1 / np.expm1(hw / (kB * temp)) + (sign < 0)
            integrand = hbar**2 * coup2 / (2 * dens * hw) * occ * r**2 / jac
            volume = md**1.5 * kscale**3 * 4*np.pi / (2*np.pi)**3
            rate += 2*np.pi/hbar * volume * (wt @ integrand)
    return rate


deviation = {}
for name, w0 in (('z', zhat), ('x', xhat)):
    W0 = elastic_rate(T, E, w0)
    W1 = inelastic_rate(T, E, w0, rho)
    W4 = inelastic_rate(T, E, w0, 4 * rho)
    deviation[name] = W1 / W0 - 1
    assert 3.7 < (W1 - W0) / (W4 - W0) < 4.3         # second order in c
    assert abs((4 * W4 - W1) / (3 * W0) - 1) < 1e-3  # limit is mode-free rate
dev_mesh = abs(inelastic_rate(T, E, zhat, rho, 16, 24)
               / elastic_rate(T, E, zhat) - 1 - deviation['z'])
assert dev_mesh < 1e-3
T_cold = 30.0
E_cold = 1.5 * kB * T_cold
dev_cold = (inelastic_rate(T_cold, E_cold, zhat, rho)
            / elastic_rate(T_cold, E_cold, zhat) - 1)

rate_avg = 2*np.pi/hbar * kT * dos(E) * S_avg

# ---- sizes of neglected effects ----
# rough intervalley set: phonon energy (eV), coupling (eV/cm), final valleys
# (phonons of 12-19 meV, which would raise the rate, are left out)
intervalley = [(0.062, 11e8, 1), (0.047, 2e8, 4), (0.059, 2e8, 4)]


def intervalley_rate(energy):
    total = 0.0
    for w_eV, D, Z in intervalley:
        hw = w_eV * eV
        N = 1 / np.expm1(hw / kT)
        final = N * dos(energy + hw) + (N + 1) * dos(energy - hw)
        total += np.pi * (D*eV*100)**2 * Z * hbar / (rho * hw) * final
    return total


iv_low = intervalley_rate(E) / rate_avg
iv_high = intervalley_rate(4*kT) / (rate_avg * np.sqrt(4*kT / E))
alpha = 0.5 / eV
nonpar = (1 + 2*alpha*E) * np.sqrt(1 + alpha*E) - 1
Nc = 12 * (md * kT / (2*np.pi*hbar**2))**1.5
q_rms = np.sqrt(4 * E * (ml + 2*mt) / 3) / hbar
qD2 = density * eV**2 / (11.7 * sc.epsilon_0 * kT)
screen = 1 - 1 / (1 + qD2 / q_rms**2)**2
gap = 3 * (np.pi * hbar / body)**2 / (2 * mt)

print(f"C11, C12, C44 (rough): {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Density (rough): {rho:.0f} kg/m3")
print(f"Xi_d, Xi_u (rough): {Xd/eV:.1f}, {Xu/eV:.1f} eV")
print(f"Masses m_l, m_t (rough): {ml/m0:.2f}, {mt/m0:.2f} m0")
print(f"Density-of-states mass of one valley: {md/m0:.4f} m0")
print(f"T = {T:.0f} K, kT = {kT/eV*1e3:.2f} meV, E = {E/eV*1e3:.2f} meV")
print(f"1 GPa = {1e9*1e-27/eV:.4f} eV/nm3")
n = np.array([1., 0., 1.]) / np.sqrt(2)
G = christoffel(C6, n) / 1e9
d = n @ Xi / eV
print("Direction [101]:")
for row in G:
    print("  Gamma row (GPa): " + " ".join(f"{v:8.2f}" for v in row))
print("  d (eV): " + " ".join(f"{v:.4f}" for v in d))
x101 = np.linalg.solve(G, d)
print("  inverse(Gamma).d (eV/GPa): " + " ".join(f"{v:.5f}" for v in x101))
print(f"  S from the solve: {d @ x101:.4f} eV2/GPa")
st, ve, co = modes_from_energy(C6, Xi, n)
for s_, c_ in zip(st, co):
    print(f"  mode: rho c2 = {s_/1e9:.1f} GPa, c = {np.sqrt(s_/rho)/1e3:.2f}"
          f" km/s, part of S = {c_**2/s_/eV**2*1e9:.4f} eV2/GPa")
print("Strength S(n):")
for lab in ([0, 0, 1], [1, 0, 0], [1, 0, 1], [1, 1, 1]):
    n = np.array(lab, float) / np.linalg.norm(lab)
    print(f"  {lab}: {strength(C6, Xi, n)/unitS:.5f} eV nm3")
print("Average over the energy surface, <S> = A Xd^2 + 2B Xd Xu + C Xu^2:")
print(f"  A, B, C = {cA*eV/1e-27:.6f}, {cB*eV/1e-27:.6f},"
      f" {cC*eV/1e-27:.6f} nm3/eV")
print(f"  <S> = {S_avg/unitS:.5f} eV nm3 = {S_avg/unitS*1e3:.2f} eV angstrom3")
print(f"  relative shift on doubling the angular mesh: {mesh_shift:.1e}")
print(f"  double integral / single average - 1: {double/S_avg-1:.1e}")
print(f"  longitudinal-only share of <S>: {100*long_only/S_avg:.1f} %")
print(f"Density of states g(E): {dos(E)*eV*1e-27:.4f} 1/(eV nm3)")
print(f"Average acoustic rate at E: {rate_avg/1e12:.3f} 1/ps")
print(f"Mean time between acoustic collisions: {1e12/rate_avg:.3f} ps")
print("Full inelastic rate relative to the mode-free rate:")
print(f"  300 K, k along z: {100*deviation['z']:.2f} %")
print(f"  300 K, k along x: {100*deviation['x']:.2f} %")
print(f"  mesh shift of the z value: {100*dev_mesh:.4f} percentage points")
print(f"  {T_cold:.0f} K, E = 1.5 kT, k along z: {100*dev_cold:.1f} %")
print("Neglected effects:")
for w_eV, D, Z in intervalley:
    print(f"  intervalley input (rough): {w_eV*1e3:.0f} meV,"
          f" {D:.1e} eV/cm, {Z} final valleys")
print(f"  intervalley/acoustic rate at 1.5 kT, these phonons only: {iv_low:.2f}")
print(f"  intervalley/acoustic rate at 4 kT, these phonons only: {iv_high:.2f}")
print(f"  nonparabolic rise of g(E), alpha = {alpha*eV:.1f} 1/eV:"
      f" {100*nonpar:.1f} %")
print(f"  electron density / Nc at {density/1e6:.0e} cm-3:"
      f" {density/Nc:.4f}")
print(f"  rms phonon wavevector, final states weighted equally: {q_rms*1e-9:.3f} 1/nm,"
      f" wavelength {2*np.pi/q_rms*1e9:.2f} nm")
print(f"  screening cut of S at q_rms, at most (more at smaller q): {100*screen:.1f} %")
print(f"  first subband gap, light mass, {body*1e9:.0f} nm body:"
      f" {gap/eV*1e3:.2f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
C11, C12, C44 (rough): 166, 64, 80 GPa
Density (rough): 2330 kg/m3
Xi_d, Xi_u (rough): 1.0, 9.0 eV
Masses m_l, m_t (rough): 0.92, 0.19 m0
Density-of-states mass of one valley: 0.3214 m0
T = 300 K, kT = 25.85 meV, E = 38.78 meV
1 GPa = 6.2415 eV/nm3
Direction [101]:
  Gamma row (GPa):   123.00     0.00    72.00
  Gamma row (GPa):     0.00    80.00     0.00
  Gamma row (GPa):    72.00     0.00   123.00
  d (eV): 0.7071 0.0000 7.0711
  inverse(Gamma).d (eV/GPa): -0.04245 0.00000 0.08234
  S from the solve: 0.5522 eV2/GPa
  mode: rho c2 = 51.0 GPa, c = 4.68 km/s, part of S = 0.3971 eV2/GPa
  mode: rho c2 = 80.0 GPa, c = 5.86 km/s, part of S = 0.0000 eV2/GPa
  mode: rho c2 = 195.0 GPa, c = 9.15 km/s, part of S = 0.1551 eV2/GPa
Strength S(n):
  [0, 0, 1]: 0.09652 eV nm3
  [1, 0, 0]: 0.00097 eV nm3
  [1, 0, 1]: 0.08847 eV nm3
  [1, 1, 1]: 0.06006 eV nm3
Average over the energy surface, <S> = A Xd^2 + 2B Xd Xu + C Xu^2:
  A, B, C = 0.000872, 0.000514, 0.000791 nm3/eV
  <S> = 0.07421 eV nm3 = 74.21 eV angstrom3
  relative shift on doubling the angular mesh: 3.1e-11
  double integral / single average - 1: 4.7e-08
  longitudinal-only share of <S>: 53.4 %
Density of states g(E): 0.1222 1/(eV nm3)
Average acoustic rate at E: 2.239 1/ps
Mean time between acoustic collisions: 0.447 ps
Full inelastic rate relative to the mode-free rate:
  300 K, k along z: -1.00 %
  300 K, k along x: -0.52 %
  mesh shift of the z value: 0.0000 percentage points
  30 K, E = 1.5 kT, k along z: -9.4 %
Neglected effects:
  intervalley input (rough): 62 meV, 1.1e+09 eV/cm, 1 final valleys
  intervalley input (rough): 47 meV, 2.0e+08 eV/cm, 4 final valleys
  intervalley input (rough): 59 meV, 2.0e+08 eV/cm, 4 final valleys
  intervalley/acoustic rate at 1.5 kT, these phonons only: 0.36
  intervalley/acoustic rate at 4 kT, these phonons only: 1.72
  nonparabolic rise of g(E), alpha = 0.5 1/eV: 4.9 %
  electron density / Nc at 1e+17 cm-3: 0.0036
  rms phonon wavevector, final states weighted equally: 0.939 1/nm, wavelength 6.69 nm
  screening cut of S at q_rms, at most (more at smaller q): 1.3 %
  first subband gap, light mass, 30 nm body: 6.60 meV
ALL CHECKS PASSED
```
